\section*{Total electron-wind force on two nearby impurities in jellium}

\section{Problem}

Two identical impurities are held a distance $R$ apart in a jellium metal. The conduction electrons drift with a small uniform velocity $\mathbf u$ and transfer momentum to the impurities. How does the total wind force, averaged over the orientation of the pair, depend on $R$? Compare it with the force $F_1$ on one isolated impurity, and find out whether it grows steadily as the two approach.

The impurities are static, spherical and weak enough for the lowest Born approximation. Screening is linear, so the pair potential is the sum of two screened potentials. The drift $\mathbf u$ is held fixed when $R$ changes. The direct force of the electric field is not part of the wind force and is sized separately.

\section{First estimate by scaling}

In Born approximation the scattering rate is proportional to the squared amplitude. Waves scattered from distant impurities have a relative phase that varies strongly with direction. Their interference averages out, the rates add, and the force should be about $2F_1$. At coincidence the amplitudes add: the amplitude doubles, the rate quadruples, and the force should be $4F_1$.

An electron on the Fermi sphere can change its wavevector by at most $2k_F$. The largest relative phase is therefore $2k_FR$. Taking a phase of $\pi$ as the loss of constructive interference gives the crossover estimate
\begin{equation}
R_c\sim\frac{\pi}{2k_F}.
\end{equation}
This argument does not decide whether the passage from 2 to 4 is monotonic.

\section{Exact solution within the Born model}

\subsection{Force from momentum transfer}

Let $\Omega$ be the volume and $V(\mathbf q)$ the Fourier transform of the total impurity potential. The golden-rule rate is
\begin{equation}
W_{\mathbf k\mathbf k'}=\frac{2\pi}{\hbar}
\frac{|V(\mathbf q)|^2}{\Omega^2}\delta(E_k-E_{k'}),
\qquad \mathbf q=\mathbf k-\mathbf k'.
\end{equation}
Each event gives the impurities momentum $\hbar\mathbf q$. With a factor 2 for spin,
\begin{equation}
\mathbf F=2\sum_{\mathbf k\mathbf k'}W_{\mathbf k\mathbf k'}
\hbar\mathbf q\,f_{\mathbf k}(1-f_{\mathbf k'}).
\end{equation}
The potential is real, so $|V(\mathbf q)|=|V(-\mathbf q)|$ and $W$ is symmetric. The term containing $f_{\mathbf k}f_{\mathbf k'}$ changes sign when $\mathbf k$ and $\mathbf k'$ are exchanged, and so it vanishes.

To first order in the drift, at low temperature,
\begin{equation}
f_{\mathbf k}=f_0(E_k)+\delta f_{\mathbf k},\qquad
\delta f_{\mathbf k}=\hbar\mathbf k\cdot\mathbf u\,\delta(E_k-E_F).
\end{equation}
The $f_0$ part gives no force, because $f_0(E_k)=f_0(E_{k'})$ in elastic scattering and the sum is again antisymmetric. Averaging the remaining sum with its exchanged form gives
\begin{align}
\mathbf F
&=\sum_{\mathbf k\mathbf k'}W_{\mathbf k\mathbf k'}\hbar\mathbf q
(\delta f_{\mathbf k}-\delta f_{\mathbf k'})\nonumber\\
&=\sum_{\mathbf k\mathbf k'}W_{\mathbf k\mathbf k'}\hbar^2
\mathbf q(\mathbf q\cdot\mathbf u)\delta(E_k-E_F).
\end{align}

Now replace each sum by $\Omega\int d^3k/(2\pi)^3$. Each of the two radial integrals over an energy delta function gives $mk_F/\hbar^2$, so
\begin{equation}
\mathbf F=\frac{m^2k_F^2}{32\pi^5\hbar^3}
\int d\Omega_k\,d\Omega_{k'}\,|V(\mathbf q)|^2
\mathbf q(\mathbf q\cdot\mathbf u).
\end{equation}
If $\theta$ is the scattering angle, $q^2=2k_F^2(1-\cos\theta)$ and hence $\sin\theta\,d\theta=q\,dq/k_F^2$. Rotating $\mathbf k$ and $\mathbf k'$ together makes all directions of $\mathbf q$ equally likely. For any function $G(\mathbf q)$,
\begin{equation}
\int d\Omega_k d\Omega_{k'}\,G(\mathbf q)
=\frac{2\pi}{k_F^2}\int_0^{2k_F}q\,dq\int d\Omega_q\,G(\mathbf q).
\end{equation}
Therefore
\begin{equation}
\mathbf F=\frac{m^2}{16\pi^4\hbar^3}
\int_0^{2k_F}q^3dq\int d\Omega_q\,
|V(\mathbf q)|^2\hat{\mathbf q}(\hat{\mathbf q}\cdot\mathbf u).
\label{eq:general}
\end{equation}

\subsection{One impurity}

For one spherical potential $v(q)$, the angular integral of $\hat{\mathbf q}(\hat{\mathbf q}\cdot\mathbf u)$ is $4\pi\mathbf u/3$. Thus
\begin{equation}
\mathbf F_1=\frac{m^2\mathbf u}{12\pi^3\hbar^3}I,\qquad
I=\int_0^{2k_F}q^3|v(q)|^2dq.
\end{equation}
The transport cross-section weights scattering by $1-\cos\theta=q^2/(2k_F^2)$:
\begin{align}
\sigma_{\rm tr}
&=2\pi\left(\frac{m}{2\pi\hbar^2}\right)^2
\int_0^{2k_F}\frac{q\,dq}{k_F^2}\frac{q^2}{2k_F^2}|v(q)|^2
=\frac{m^2I}{4\pi\hbar^4k_F^4}.
\end{align}
Eliminating $I$ and using the electron density $n=k_F^3/(3\pi^2)$ gives
\begin{equation}
\mathbf F_1=n\hbar k_F\sigma_{\rm tr}\mathbf u,
\qquad F_1=\hbar k_F\sigma_{\rm tr}\frac{j}{e},
\end{equation}
where $j=neu$ is the magnitude of the current density. The force points along the electron drift, opposite to the conventional current.

\subsection{Two impurities}

For positions $\mathbf R_1$ and $\mathbf R_2$, with $\mathbf R=\mathbf R_1-\mathbf R_2$,
\begin{equation}
|V(\mathbf q)|^2=|v(q)|^2
\left|e^{i\mathbf q\cdot\mathbf R_1}+e^{i\mathbf q\cdot\mathbf R_2}\right|^2
=2|v(q)|^2[1+\cos(\mathbf q\cdot\mathbf R)].
\end{equation}
The average over directions of $\mathbf R$ is
\begin{equation}
\frac12\int_{-1}^{1}\cos(qR\mu)\,d\mu=\frac{\sin qR}{qR}.
\end{equation}
Inserting this in Eq.~(\ref{eq:general}) leaves the same angular integral as for one impurity. Hence
\begin{equation}
\boxed{\frac{F(R)}{F_1}=2[1+S(R)],\qquad
S(R)=\frac1I\int_0^{2k_F}q^3|v(q)|^2
\frac{\sin qR}{qR}\,dq.}
\end{equation}

\subsection{Limits and monotonicity}

Let $\langle q^2\rangle=I^{-1}\int_0^{2k_F}q^5|v|^2dq$. Since $\sin x/x=1-x^2/6+\cdots$,
\begin{equation}
\frac{F}{F_1}=4-\frac{R^2}{3}\langle q^2\rangle+\cdots
\qquad(R\to0).
\end{equation}
For large $R$, put $h(q)=q^2|v(q)|^2$ and integrate by parts. For smooth $v$, finite at $q=0$ and nonzero at $q=2k_F$, the lower boundary term vanishes and the upper one leads:
\begin{equation}
S=\frac{1}{IR}\int_0^{2k_F}h(q)\sin(qR)\,dq
\simeq-\frac{h(2k_F)\cos(2k_FR)}{IR^2}.
\end{equation}
The ratio tends to 2 through oscillations, so it does not rise steadily from infinite separation.

The function $\sin x/x$ falls from $x=0$ to its first minimum at $x=4.493$. If $2k_FR<4.493$, every contribution to $S$ grows as $R$ decreases, and a steady rise is guaranteed. The minimum value of $\sin x/x$ also gives the bound $F/F_1>1.565$ for any nonzero regular spherical $v(q)$.

A contact potential, $v(q)=$ constant, has a closed form. With $x=2k_FR$ and $q=2k_Ft$,
\begin{align}
S&=\frac4x\int_0^1t^2\sin(xt)\,dt\nonumber\\
&=\frac4x\left[-\frac{\cos x}{x}+\frac{2\sin x}{x^2}
+\frac{2(\cos x-1)}{x^3}\right],
\end{align}
where two integrations by parts were used.

\subsection{Fixed orientation}

Without the orientation average, set $z=qR$ and define
\begin{equation}
B(z)=\int_0^1\mu^2\cos(z\mu)d\mu
=\frac{\sin z}{z}+\frac{2\cos z}{z^2}-\frac{2\sin z}{z^3}.
\end{equation}
For $\mathbf R\parallel\mathbf u$, $\sin z/z$ in $S$ is replaced by $3B$. For $\mathbf R\perp\mathbf u$, azimuthal averaging of $\hat{\mathbf q}\hat{\mathbf q}$ replaces it by $\frac32(\sin z/z-B)$. One parallel and two perpendicular contributions average to $\sin z/z$. For general orientation,
\begin{equation}
\mathbf F=F_\perp\hat{\mathbf u}
+(F_\parallel-F_\perp)\hat{\mathbf R}(\hat{\mathbf R}\cdot\hat{\mathbf u}),
\end{equation}
so a tilted pair generally also feels a transverse force.

\section{Numbers for a copper-like line}

Take rough interconnect conditions: $n=85\ \mathrm{nm^{-3}}$, $373$ K, resistivity $2.2\ \mu\Omega\,$cm, $j=1\ \mathrm{MA/cm^2}$ and neighbour distance $0.26$ nm. Each impurity has a model charge contrast $Ze=0.3e$, with Thomas--Fermi screening,
\begin{equation}
v(q)=-\frac{Ze^2}{\epsilon_0(q^2+k_s^2)},\qquad
k_s^2=\frac{4k_F}{\pi a_0},
\end{equation}
where $a_0$ is the Bohr radius. The wavenumbers are $k_F=13.60\ \mathrm{nm^{-1}}$ and $k_s=18.09\ \mathrm{nm^{-1}}$.

Substitution in $\sigma_{\rm tr}$, using $me^2/(\epsilon_0\hbar^2)=4\pi/a_0=\pi^2k_s^2/k_F$, gives
\begin{equation}
\sigma_{\rm tr}=\frac{\pi^3Z^2k_s^4}{4k_F^6}J,\quad
J=\int_0^{2k_F}\frac{q^3dq}{(q^2+k_s^2)^2}
=\frac12\left[\ln(1+t)-\frac{t}{1+t}\right],
\end{equation}
with $t=4k_F^2/k_s^2=2.26$. Thus $J=0.244$ and $\sigma_{\rm tr}=0.00288\ \mathrm{nm^2}$. In SI units,
\begin{equation}
F_1=(1.434\times10^{-24})(2.883\times10^{-21})(6.242\times10^{28})
\ \mathrm N=0.258\ \mathrm{fN},
\end{equation}
or $1.61\times10^{-6}$ eV/nm. The pair ratios are:

\begin{center}
\begin{tabular}{cc}
$R$ (nm) & $F/F_1$\\
0 & 4.000\\
0.05 & 3.690\\
0.10 & 2.967\\
0.15 & 2.271\\
0.20 & 1.915\\
0.26 & 1.912\\
0.35 & 2.029\\
0.50 & 1.985\\
1.00 & 2.002
\end{tabular}
\end{center}

At 0.26 nm, a direct sum over incoming and outgoing directions, averaged over pair orientations, also gives 1.912. The contact formula gives 1.918, but this closeness is particular to the chosen separation: at 0.20 nm the contact formula gives 1.74, against 1.915 for the screened potential. The shape of the potential therefore does matter in general.

\section{Comparison with the estimate}

The scaling argument has the correct endpoints. Its crossover, $\pi/(27.2\ \mathrm{nm^{-1}})=0.115$ nm, is 18\% larger than the separation $0.098$ nm at which the calculated ratio is 3.

It misses the undershoot. The ratio first crosses 2 at $0.182$ nm and reaches its lowest value, $1.874$, at $0.227$ nm. There $2k_FR=6.18$, so transfers with $\pi<qR<6.18$ contribute negatively. The weight $q^3/(q^2+k_s^2)^2$ increases up to $q=\sqrt3\,k_s=31.3\ \mathrm{nm^{-1}}$, beyond $2k_F$; it therefore favours these large transfers. On approach, the rise is guaranteed below $0.165$ nm.

Orientation has a larger effect than the averaged undershoot. At $0.26$ nm the ratio is $1.533$ for a pair parallel to the drift and $2.101$ for a perpendicular pair. Their average is $(1.533+2\times2.101)/3=1.912$. The parallel value may lie below $1.565$ because that bound applies to the orientation average. At $45^\circ$ the transverse component is $(1.533-2.101)/2=-0.284$ in units of $F_1$, where the positive transverse direction is that of the part of $\mathbf R$ perpendicular to $\mathbf u$, with $\mathbf R$ chosen so that $\mathbf R\cdot\mathbf u>0$.

\section{Where the model fails}

The fourfold force is a weak-scattering result. Radial phase shifts for the same attractive screened potential make the single force 1.39 times its Born value and the merged-to-single ratio 5.17. For a repulsive contrast of the same size the two numbers are 0.72 and 2.98, so the merged force can lie on either side of fourfold. These values keep the linearly screened potential fixed. In the attractive case its phase shifts give Friedel screening charges of 0.33 and 0.74 instead of 0.3 and 0.6, so a self-consistent potential would change them. For much weaker charges, with cross-sections averaged over both signs, the ratio between $0.04e$ and $0.02e$ is 4.003, as the Born limit requires. At neighbour distance, the scattered amplitude reaching the other impurity is roughly 8\% of the incident amplitude. This exceeds the 4\% departure of the averaged force from $2F_1$, so the sign of that departure is not secure for this impurity strength.

Other estimated changes are smaller for the neighbour ratio. Static Lindhard screening changes it from 1.912 to 1.909, although it raises the single force by 21\%. Thermal smearing changes the ratio by less than 0.001\%. The mean free path inferred from the resistivity is 30 nm, and the neighbour distance is 0.9\% of it. The direct field force on the charge contrast is 4\% of $F_1$ in magnitude and, for positive contrast, opposes the wind.

In a copper line, substitutional atoms occupy separate lattice sites, roughly 0.26 nm apart at closest. The strong enhancement below $0.18$ nm is then out of reach, and this model gives an averaged force near $2F_1$. The charge contrast is a model choice, not a value for a named solute. Real devices also break the free-electron assumption: band structure, atomic cores and lattice relaxation alter the scattering by amounts not determined here. Even within the free-electron model, with the attractive screened potential held fixed, going beyond the Born approximation raises the single force by 39\%.

\section*{Computed results}
\begin{verbatim}
Electron density (rough input): 85 nm^-3
Temperature (rough input): 373 K
Resistivity (rough input): 2.2 uohm cm
Current density (input): 1.0 MA/cm2
Neighbour distance (rough input): 0.26 nm
Impurity charge contrast (input): 0.3 e
Fermi wavenumber: 13.602 nm^-1
Fermi energy: 7.049 eV
Thomas-Fermi wavenumber: 18.091 nm^-1
Electron drift speed: 0.734 m/s
Born transport cross-section: 0.00288 nm2
Single wind force: 1.6111e-06 eV/nm
Single wind force, converted: 0.2581 fN
R=0.00 nm: F/F1=4.0000 (dimensionless), F=6.4445e-06 eV/nm
R=0.05 nm: F/F1=3.6901 (dimensionless), F=5.9453e-06 eV/nm
R=0.10 nm: F/F1=2.9670 (dimensionless), F=4.7803e-06 eV/nm
R=0.15 nm: F/F1=2.2707 (dimensionless), F=3.6583e-06 eV/nm
R=0.20 nm: F/F1=1.9154 (dimensionless), F=3.0860e-06 eV/nm
R=0.26 nm: F/F1=1.9116 (dimensionless), F=3.0798e-06 eV/nm
R=0.35 nm: F/F1=2.0294 (dimensionless), F=3.2696e-06 eV/nm
R=0.50 nm: F/F1=1.9845 (dimensionless), F=3.1973e-06 eV/nm
R=1.00 nm: F/F1=2.0023 (dimensionless), F=3.2259e-06 eV/nm
Separation where F/F1=3: 0.0979 nm
First separation where F/F1=2: 0.1816 nm
Guaranteed steady rise below: 0.1652 nm
Lowest force ratio: 1.8743 (dimensionless)
Separation at lowest ratio: 0.2273 nm
Universal lower bound: 1.5655 (dimensionless)
Neighbour ratio, R parallel to drift: 1.5328 (dimensionless)
Neighbour ratio, R perpendicular: 2.1010 (dimensionless)
Transverse force/F1 at 45 degrees: -0.2841 (dimensionless)
Direct orientation-average check: 1.911590 (dimensionless)
Contact-potential neighbour ratio: 1.9177 (dimensionless)
Weak-coupling merged ratio: 4.00328 (dimensionless)
Phase-shift/Born single force: 1.3933 (dimensionless)
Phase-shift merged/single force: 5.1740 (dimensionless)
Rescattering amplitude estimate at neighbour: 8.44 percent
Lindhard neighbour ratio: 1.9085 (dimensionless)
Lindhard/Thomas-Fermi single force: 1.2119 (dimensionless)
Thermal change of neighbour ratio: 0.00086 percent
Thermal change of single force: -0.00131 percent
Mean free path from resistivity: 29.88 nm
Neighbour distance/mean free path: 0.870 percent
Direct force on charge contrast: 6.6000e-08 eV/nm
Direct/single wind force magnitude: 4.10 percent
\end{verbatim}
